Saddle-radius estimate of electron capture by a positive trap in silica

**Definitions and conventions**

A trap carrying one positive elementary charge sits at the origin in SiO₂ of static relative permittivity ε_s. A uniform applied field of magnitude F fills the oxide. The z axis points along the force that this field exerts on an electron, so "upstream" means negative z and "downstream" positive z. Distances are in nm, energies in eV and fields in V/nm, with 1 MV/cm = 0.1 V/nm. A field times a distance, in volts, is then numerically the energy of one electron in eV.

Define

k = e/(4π ε₀ ε_s).

In vacuum e/(4π ε₀) = 1.440 V nm. With ε_s = 3.9 this gives k = 1.440/3.9 = 0.3692 V nm. The electron's potential energy, measured from the conduction-band edge in the plane z = 0 far from the trap, is

U = −k/r − F z.   (1)

The capture cross section σ is defined as it is used in charge-injection work: the capture rate of one empty trap divided by the incident electron flux J/e, where J is the current density. If N traps per unit area are still empty, then

dN/dt = −σ (J/e) N.   (2)

The trap is taken as isolated, the oxide as a continuous dielectric, and the electron as a classical particle of effective mass m in a single band. The sizes of several effects left out are given below.

**The estimate on the back of an envelope**

Close to the trap its attraction dominates; far away the applied field does. The two forces are equal in size where k/r² = F, that is, at

r_s = √(k/F).   (3)

An electron passing much farther away than r_s is swept past. One that passes inside r_s has a chance of being held. Taking the disc of radius r_s as the target gives

σ = π r_s² = π k/F = e/(4 ε₀ ε_s F).   (4)

At 1 MV/cm,

r_s² = 0.3692/0.10 = 3.692 nm²,  r_s = 1.92 nm,

σ = π × 3.692 = 11.6 nm² = 1.16 × 10⁻¹³ cm².

The cross section is about 10⁻¹³ cm² and varies as 1/F. Two questions remain: how much the answer depends on the choice of this disc, and whether an electron that enters it stays.

**The saddle**

Let ρ be the distance from the z axis, so that r² = ρ² + z². From (1),

∂U/∂ρ = kρ/r³,  ∂U/∂z = kz/r³ − F.

The first vanishes on the axis, ρ = 0. The second then requires kz/|z|³ = F, which has no solution for negative z and gives z = √(k/F) = r_s for positive z. There is thus one stationary point, downstream of the trap.

The second derivatives there are

∂²U/∂z² = k/r³ − 3kz²/r⁵ = −2k/r_s³,

∂²U/∂x² = ∂²U/∂y² = k/r_s³.

The energy is a maximum along the axis and a minimum across it: the point is a pass through which an electron can leave the well. Because k/r_s = F r_s by (3), its energy is

U_s = −k/r_s − F r_s = −2F r_s.   (5)

At 1 MV/cm, U_s = −2 × 0.10 × 1.922 = −0.384 eV.

**Why geometry gives 1/F**

Measure lengths in r_s and energies in F r_s. With x = r/r_s and θ the angle from the z axis, (1) becomes

U/(F r_s) = −[k/(F r_s²)]/x − x cos θ = −1/x − x cos θ,   (6)

since k/(F r_s²) = 1. No parameter is left. Changing the field magnifies or shrinks the landscape without altering its shape. Any capture criterion that refers to this shape alone, and brings in no other length or energy, must therefore give

σ = C π r_s² = C π k/F,   (7)

with C a pure number. The power of F does not depend on the criterion; the prefactor does. The disc of the first estimate is the choice C = 1. Two other choices show how far C can reasonably move.

**A strict criterion: the bound region**

An electron of total energy E can be where U ≤ E. If E < U_s and the electron is near the trap, it is enclosed and cannot leave classically. The largest such enclosure is bounded by the surface U = U_s. Suppose that an electron counts as a candidate for capture if its straight path, with focusing by the trap ignored, crosses this enclosure.

In units of r_s, the surface is 1/r + z = 2, so r = 1/(2 − z) and

ρ² = 1/(2 − z)² − z².   (8)

At its widest point the derivative vanishes:

2/(2 − z)³ − 2z = 0, or z(2 − z)³ = 1.

Expanding (2 − z)³ = 8 − 12z + 6z² − z³ and collecting terms gives

z⁴ − 6z³ + 12z² − 8z + 1 = (z − 1)(z³ − 5z² + 7z − 1) = 0.

The root z = 1 is the saddle, where ρ = 0. The cubic has its turning points at z = 1 and z = 7/3, where its values are 2 and 22/27. Both are positive, so it has one real root, z = 0.1607. Inserting this in (8),

C = ρ² = 1/(1.8393)² − (0.1607)² = 0.270.

The cross section is 0.270 × 1.16 × 10⁻¹³ = 3.1 × 10⁻¹⁴ cm². As a test that does not use the cubic, the points with energy below the saddle and connected to the trap were collected on a grid of spacing r_s/200. Their widest extent gave C = 0.268, which is 0.7 % below the algebraic value.

**A generous criterion: strongly damped drift**

Now suppose that the electron is scattered so often that its velocity follows the local force, and neglect diffusion. Its path is then a line of the force field

G = F ẑ − k r/r³,

where r in the numerator is the position vector. Away from the trap G has zero divergence, so the flux of G is conserved along a tube of force lines.

Take a disc of radius ρ centred on the axis at some z < 0, and let θ be the polar angle of its rim. The applied field sends a flux πFρ² through it. The trap's force at the disc also points downstream. Its flux is k times the solid angle that the disc subtends at the trap, 2πk(1 + cos θ), because cos θ is negative there. The total is

Φ = πFρ² + 2πk(1 + cos θ).   (9)

Each force line keeps its value of Φ. For z > 0 the trap's force at the disc points upstream, and the flux through the disc is πFρ² − 2πk(1 − cos θ). This is smaller than the flux that entered the tube by 4πk, the part that ends on the trap. Adding 4πk back gives (9) again, so the same expression holds along the line for z > 0. The line that separates captured from escaping electrons runs into the saddle, where ρ = 0 and θ = 0, so Φ = 4πk. Far upstream cos θ → −1, and the second term vanishes. There the captured tube has the area

πρ² = 4πk/F = 4π r_s².   (10)

Hence C = 4 and σ = 4.6 × 10⁻¹³ cm². The trap gathers electrons from twice the saddle radius because its attraction bends their paths inward.

Force lines traced numerically from 100 nm upstream gave captured areas of 9.27, 4.64 and 2.32 × 10⁻¹³ cm² at 0.5, 1 and 2 MV/cm. The corresponding factors C are 3.996, 4.000 and 3.997, and the fitted power of the field is −0.9998. Here the starting distance was held fixed rather than scaled with r_s, so the power law was not built into the calculation.

The three choices span

3.1 × 10⁻¹⁴ (bound region), 1.16 × 10⁻¹³ (saddle disc), 4.6 × 10⁻¹³ cm² (damped drift).

The geometric mean of the outer two has C = 1.04. That the disc falls so near the middle is a numerical fact, not a derivation of its prefactor. These values are also not bounds: each assumes that the electrons counted are retained.

**Does the electron lose enough energy?**

An attractive static potential does not by itself capture anything, because an electron that enters with conserved energy leaves again. Consider an electron whose total energy equals the unperturbed band edge in the trap plane, E = 0. At the plane z = −r_s such an electron has no kinetic energy even on the axis, so one that arrives from farther upstream without loss must have more energy. The choice E = 0 is thus the lower limit for such arrivals. By (5) an electron with E = 0 lies above the pass by

ΔE = 2F r_s = 0.384 eV.   (11)

It must shed this much before it is bound. In a polar oxide, emission of optical phonons is an effective way to do so. I represent them by one mode of energy W = 0.15 eV carrying the whole polar coupling.

The coupling strength follows from screening. Two fixed electrons couple to a phonon of wave vector q through their density component n_q. Completing the square in the phonon amplitude lowers the energy by |M_q|²|n_q|²/W. For electrons separated by R, |n_q|² = 2 + 2 cos(q·R), so the part that depends on R is

−(2/W) Σ_q |M_q|² cos(q·R).

This must turn the optically screened repulsion into the statically screened one. With

C_p = [e/(4π ε₀)](1/ε_opt − 1/ε_s),   (12)

the required change is −C_p/R, whose Fourier transform is −4πC_p/q². Therefore, for unit volume, |M_q|² = B/q² with 2B/W = 4πC_p, or

B = 2πC_p W.

For ε_opt = 2.1, C_p = 0.3165 eV nm.

Let an electron of kinetic energy K have wave number p, and let its wave number after emission be p′. Write h = ħ²/m, so K = hp²/2 and K − W = hp′²/2. The golden rule gives the emission rate

Γ = (2π/ħ) ∫ d³p′/(2π)³ · B/|p − p′|² · δ(hp′²/2 − K + W).

The radial integral over the delta function leaves p′/h. With c the cosine of the scattering angle, the angular integral is

2πB ∫ dc/(p² + p′² − 2pp′c) = (2πB/pp′) L,  L = ln[(p + p′)/(p − p′)],

where c runs from −1 to 1. Multiplying the factors,

Γ = (2π/ħ)(1/8π³)(p′/h)(2πB/pp′)L = B L/(2πħhp) = C_p W L/(ħhp).

The speed is v = hp/ħ. The mean free path for emission is therefore

λ = v/Γ = h²p²/(C_p W L) = 2Kh/(C_p W L).   (13)

Since (p + p′)/(p − p′) = (p + p′)²/(p² − p′²), and p²/(p² − p′²) = K/W, the logarithm can be written

L = 2 ln[√(K/W) + √(K/W − 1)].

For m equal to half the free-electron mass, h = 0.1524 eV nm². I take K = ΔE = 0.384 eV, the kinetic energy of the E = 0 electron in the trap plane at r_s/2. Then K/W = 2.56, L = 2.095, and

λ = 2 × 0.384 × 0.1524/(0.3165 × 0.15 × 2.095) = 1.18 nm.

Now find the path available. A straight path at distance b from the centre of a sphere of radius r_s has length 2√(r_s² − b²). Averaged over the disc, with weight 2b db/r_s², its length is

(4/r_s²) ∫ b√(r_s² − b²) db = (4/r_s²)(r_s³/3) = 4r_s/3,   (14)

with b from 0 to r_s. This is 2.56 nm at 1 MV/cm, long enough for 2.18 emissions on average. The ratio of mean energy loss to required loss is

R = W(4r_s/3)/(λ · 2F r_s) = 2W/(3Fλ) = 0.85.   (15)

It is 1.86 at 0.5 MV/cm and 0.36 at 2 MV/cm, and it passes through one at 0.87 MV/cm. With K fixed in this way, the mean loss falls short of the required loss above that field.

A Poisson distribution of emissions turns this into a rough retention probability. At 1 MV/cm two phonons remove 0.30 eV, which is too little, and three remove 0.45 eV, which suffices. The probability of at least three emissions when the mean is 2.18 is

1 − e^(−2.18)(1 + 2.18 + 2.18²/2) = 0.37,

which reduces the disc estimate to 4.3 × 10⁻¹⁴ cm². The same reasoning at 0.5 MV/cm needs two emissions from a mean of 3.4 and gives a probability near 0.85. At 2 MV/cm it needs four from a mean of 1.3 and gives about 0.04.

In this single-pass picture the cross section falls much faster than 1/F above about 1 MV/cm. The reason is visible in (15): a higher field makes the well smaller and, at the same time, puts the pass farther below the incoming electron. The single-pass numbers may be too severe, because an electron that fails to bind may turn inside the well and cross it again. They may also be too mild, because emission stops once the kinetic energy falls below W, and an electron arriving with E above zero has more to lose. They also use a weak-coupling rate and one fixed K. The actual kinetic energy is below W in part of the upstream half of the sphere, where nothing can be emitted, so the fixed value overstates the number of emissions at 0.5 and 1 MV/cm. Energy already lost matters too. At 0.5 MV/cm an electron that has emitted one phonon has E = −0.15 eV, and it can emit a second only where its kinetic energy still exceeds W. In the trap plane this requires k/r > 0.30 V, or r < 1.2 nm, which is less than half of r_s. As single-pass values, the probabilities at 0.5 and 1 MV/cm are therefore too high, possibly by a large factor. They illustrate how a higher field hinders retention, but they establish neither the field at which this begins nor a high-field law.

**Comparison of the limits**

Damped drift requires λ to be much shorter than r_s; free flight requires the reverse. Here λ/r_s = 1.18/1.92 = 0.61, so neither limit applies cleanly. Nor is C = 0.27 the free-flight value, because it ignores focusing by the trap. For these reasons an order of magnitude is quoted rather than a definite value of C. At lower fields r_s grows, and damping becomes the better description as long as the mean free path for all scattering together stays well below r_s.

Random motion could also affect the conversion to σ. For an isotropic electron density n with mean speed v_th, the flux onto a surface is n v_th/4. A sphere of area 4πr_s² is therefore struck at the rate n v_th πr_s². Dividing by the drift flux n v_d gives πr_s² v_th/v_d. At 300 K the thermal speed is 1.5 × 10⁷ cm/s. A mobility of 20 cm²/Vs gives v_d = 2.0 × 10⁷ cm/s at 1 MV/cm. The ratio v_th/v_d would be 0.76, but a mean speed cannot be smaller than the drift speed. The electrons are then neither thermal nor isotropic, and this conversion does not apply. At lower fields v_d is much smaller than v_th, but the conversion also needs a mean free path longer than r_s; otherwise the sphere depletes the density around it. The same mobility μ gives a thermal mean free path v_th μm/e = 0.87 nm. This is already shorter than r_s at 1 MV/cm, and r_s grows as the field falls. The conversion, which would make σ vary as 1/F², therefore does not apply there either, and the damped result (10) is the better guide.

The saddle argument cannot be continued to zero field. Thermal energy is 0.0259 eV at 300 K, or 6.7 % of ΔE at 1 MV/cm. Since ΔE = 2√(kF), the two become equal at

F = (kT)²/(4k) = 4.5 × 10⁻⁴ V/nm = 4.5 kV/cm,

where kT denotes the thermal energy and k in the denominator is the Coulomb constant. Near and below this field an electron at the pass energy is not securely held against thermal motion, and r_s no longer marks the size of the target.

**A gate oxide at 1 MV/cm**

The parameters are rough typical values for thermally grown SiO₂, and none is meant to be far from the usual range. The single 0.15 eV phonon is the crudest, since silica has more than one polar mode. Cross sections of order 10⁻¹³ cm² are the rough size associated with Coulomb-attractive traps in such oxides near this field. The estimate is consistent with that scale, but the comparison tests neither its prefactor nor the assumption that the electrons are retained. A real device can also break the assumption of one isolated charge in a known uniform field. A sheet of 10¹² positive traps per cm² changes the field across itself by

eN/(ε₀ε_s) = 4πkN = 4π × 0.3692 × 0.01 = 0.046 V/nm = 0.46 MV/cm.

A trap in an evenly spread sheet feels the mean of the fields on the two sides, because its neighbours' forces on it cancel. If the field on one side is held at 1 MV/cm, this mean differs from it by half the step, 0.23 MV/cm. By (4), σ is then about 0.8 or 1.3 times its nominal value, depending on which side is held, and it returns to the nominal value as the sheet is neutralized.

For a fixed field, (2) integrates to N = N₀ exp(−σQ/e), where Q is the injected charge per unit area. The charge that reduces the number of empty traps by a factor e is

Q = e/σ = 1.602 × 10⁻¹⁹/(1.16 × 10⁻¹³) C/cm² = 1.4 µC/cm².

With C = 4 it would be 0.35 µC/cm², and with C = 0.27 it would be 5.1 µC/cm². This is the practical meaning of the uncertainty in C, before incomplete retention is included.

Other effects can be ranked for the same example:

- **Screening.** The trap charge is stationary, so the surrounding ions have already relaxed and the static permittivity is appropriate. For a charge created too recently for the ions to respond, the optical value would raise σ by a factor 3.9/2.1 = 1.86.
- **Wave nature.** In the trap plane at r_s the E = 0 electron has kinetic energy F r_s = 0.192 eV and a reduced wavelength 1/p = 0.63 nm, a third of r_s. The edge of the classical target is therefore blurred, and tunnelling near the pass is not described.
- **Silicon interface.** For silicon of relative permittivity 11.7 at 10 nm from the trap, the image charge produces a field of k[(11.7 − 3.9)/(11.7 + 3.9)]/20² V/nm at the trap. This is 0.46 % of the applied field and is negligible here. At a distance comparable with r_s the image and the missing oxide would both change the landscape.

The largest uncertainties are therefore the path of the electron into the well and its energy loss there.

Computed results

```
Static / optical permittivity: 3.9 / 2.1
Electron mass: 0.5 m_e
Effective polar phonon energy: 0.15 eV
Mobility: 20 cm2/Vs; temperature: 300 K
Field: 1.0 MV/cm = 0.10 V/nm
Coulomb constant in vacuum: 1.4400 V nm
Coulomb constant k in oxide: 0.3692 V nm
Saddle radius: 1.922 nm
Saddle energy: -0.384 eV
Saddle-disc area: 11.60 nm2
Saddle-disc cross section: 1.160e-13 cm2
At 0.5 MV/cm: r_s = 2.717 nm, sigma = 2.32e-13 cm2, loss ratio = 1.86
At 1.0 MV/cm: r_s = 1.922 nm, sigma = 1.16e-13 cm2, loss ratio = 0.85
At 2.0 MV/cm: r_s = 1.359 nm, sigma = 5.80e-14 cm2, loss ratio = 0.36
At 4.0 MV/cm: r_s = 0.961 nm, sigma = 2.90e-14 cm2, loss ratio = 0.15
Widest bound plane: z/r_s = 0.1607
Bound-region factor C: 0.2698 (grid 0.2678)
Bound-region cross section: 3.13e-14 cm2
Traced drift area at 0.5 MV/cm: 9.271e-13 cm2, factor C = 3.996
Traced drift area at 1.0 MV/cm: 4.640e-13 cm2, factor C = 4.000
Traced drift area at 2.0 MV/cm: 2.318e-13 cm2, factor C = 3.997
Traced drift power of field: -0.9998
Gauss-law drift cross section: 4.64e-13 cm2
Geometric mean of C = 0.270 and 4: 1.039
Polar coupling constant C_p: 0.3165 eV nm
hbar^2/m: 0.1524 eV nm2
Energy to shed: 0.384 eV
Phonon emission mean free path: 1.18 nm
Mean path through saddle sphere: 2.56 nm
Mean emissions in one pass: 2.18
Emissions needed: 3
One-pass retention probability: 0.37
Cross section times retention: 4.3e-14 cm2
Field where mean loss equals need: 0.87 MV/cm
Optical-screening increase factor: 1.86
Thermal energy kT: 0.0259 eV; kT/depth: 0.067
Reduced electron wavelength at r_s: 0.63 nm
Mean thermal speed: 1.52e+07 cm/s
Drift speed: 2.00e+07 cm/s
Thermal/drift speed ratio: 0.76
Image field at 10 nm from silicon: 0.46 % of applied field
```
